# Lorenz Number of a Fermi Liquid with Local Self-Energy, Derived Twice: test program

```python
# Result under test: for a local self-energy with Gamma(E) = a*(E^2 + (pi k T)^2)
# and no vertex corrections, the Lorenz number kappa/(sigma T) is
# (12 - pi^2)*(k/e)^2, i.e. about 0.65 of L0 = (pi^2/3)*(k/e)^2.
# Symbols: E energy from the chemical potential, x = E/kT, f Fermi function,
# Gamma = -Im Sigma, Z quasiparticle weight, A spectral function,
# r = impurity part of Gamma divided by a*(pi k T)^2,
# lam = weight of the in-scattering (vertex) term in the collision equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, polygamma

pi = np.pi
kB, e, hbar, me = const.k, const.e, const.hbar, const.m_e


def thermal(x):
    """Minus the derivative of the Fermi function, in units of 1/kT."""
    return expit(x) * expit(-x)


def average(func):
    """Integral of thermal(x)*func(x) over the whole line."""
    return quad(lambda x: thermal(x) * func(x), -45, 45,
                points=[0.0], epsabs=1e-13, epsrel=1e-11, limit=400)[0]


# --- Energy-current operator of interacting electrons on a 3-site open chain
def annihilators(n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for m in range(n_modes):
        op = np.eye(1)
        for q in range(n_modes):
            factor = sign if q < m else (lower if q == m else np.eye(2))
            op = np.kron(op, factor)
        result.append(op)
    return result


def energy_current_mismatch(onsite_u, intersite_v):
    """Relative difference of i[H, energy polarization] and the
    symmetrized product of velocity and time derivative (hbar = 1)."""
    pos = np.array([0.0, 1.0, 2.5])
    hop = np.array([[0.3, -1.0, 0.4], [-1.0, -0.2, -0.7], [0.4, -0.7, 0.1]])
    c = annihilators(6)
    ham = np.zeros((64, 64))
    polar = np.zeros((64, 64))
    for i in range(3):
        for j in range(3):
            for s in range(2):
                term = hop[i, j] * c[2*i+s].T @ c[2*j+s]
                ham += term
                polar += 0.5 * (pos[i] + pos[j]) * term
    num = [op.T @ op for op in c]
    for i in range(3):
        term = onsite_u * num[2*i] @ num[2*i+1]
        ham += term
        polar += pos[i] * term
    for i in range(2):
        left, right = num[2*i] + num[2*i+1], num[2*i+2] + num[2*i+3]
        term = intersite_v * left @ right
        ham += term
        polar += 0.5 * (pos[i] + pos[i+1]) * term
    current = 1j * (ham @ polar - polar @ ham)
    vel = 1j * (hop @ np.diag(pos) - np.diag(pos) @ hop)
    vertex = np.zeros((64, 64), complex)
    for i in range(3):
        for j in range(3):
            for s in range(2):
                ci, cj = c[2*i+s].T, c[2*j+s]
                vertex += 0.5 * vel[i, j] * (ci @ (cj @ ham - ham @ cj)
                                             + (ham @ ci - ci @ ham) @ cj)
    return np.linalg.norm(current - vertex) / np.linalg.norm(current)


mismatch_local = energy_current_mismatch(3.0, 0.0)
mismatch_intersite = energy_current_mismatch(3.0, 2.0)
assert mismatch_local < 1e-12
assert mismatch_intersite > 0.01


# --- Kubo formula: explicit time evolution of a level in a bath (hbar = kT = 1)
def kubo_time_test():
    n_bath, half_band, width, level = 800, 40.0, 0.5, 0.7
    step = 2 * half_band / n_bath
    bath = -half_band + step * (np.arange(n_bath) + 0.5)
    h = np.diag(np.concatenate([[level], bath]))
    h[0, 1:] = h[1:, 0] = np.sqrt(width * step / pi)
    energy, vec = np.linalg.eigh(h)
    project = np.zeros_like(h)
    project[0, 0] = 1.0
    times = np.arange(0, 626) * 0.04
    phase = np.exp(1j * np.outer(energy, times))
    weights = np.full(times.size, 0.04)
    weights[0] = weights[-1] = 0.02
    errors = []
    for power, op in ((0, project), (2, 0.5 * (project @ h + h @ project))):
        m = vec.T @ op @ vec
        occ = np.outer(expit(-energy), expit(energy)) * m**2
        corr = np.sum(phase * (occ @ phase.conj()), axis=0)
        from_time = 0.5 * 2 * np.sum(weights * corr.real)

        def spectral(x):
            shift = width / pi * np.log((half_band + x) / (half_band - x))
            return width / pi / ((x - level - shift)**2 + width**2)
        from_spectrum = pi * quad(
            lambda x: thermal(x) * x**power * spectral(x)**2,
            -35, 35, points=[0.0, level], limit=400)[0]
        errors.append(abs(from_time / from_spectrum - 1))
    return errors


kubo_errors = kubo_time_test()
assert max(kubo_errors) < 1e-3

# --- Two-particle phase space gives the rate (x^2 + pi^2)/2
grid = np.arange(-400, 401) * 0.1
x3, x4 = np.meshgrid(grid, grid)
for x1 in (0.0, 1.3, 4.0):
    x2 = x3 + x4 - x1
    events = (expit(-x2) * expit(x3) * expit(x4)
              + expit(x2) * expit(-x3) * expit(-x4))
    assert abs(events.sum() * 0.01 / ((x1**2 + pi**2) / 2) - 1) < 1e-8

# --- Thermal integrals
for t in (0.3, 0.8, 1.5):
    assert abs(average(lambda x: np.cos(x*t)) - pi*t/np.sinh(pi*t)) < 1e-9
I0 = average(lambda x: 1 / (x**2 + pi**2))
I2 = average(lambda x: x**2 / (x**2 + pi**2))
assert abs(I0 - 1/12) < 1e-10
assert abs(I2 / I0 - (12 - pi**2)) < 1e-8
unit_L = (kB / e)**2
L0 = pi**2 / 3 * unit_L
L_fl = (12 - pi**2) * unit_L
ratio_fl = L_fl / L0


# --- Impurity scattering added to the Fermi-liquid rate
def impurity_integral(r):
    s = np.sqrt(1 + r)
    return polygamma(1, (1 + s) / 2) / (2 * pi**2 * s)


def impurity_ratio(r):
    return 3 / pi**2 * (1 / impurity_integral(r) - pi**2 * (1 + r))


def impurity_ratio_direct(r):
    c2 = pi**2 * (1 + r)
    return (3 / pi**2 * average(lambda x: x**2 / (x**2 + c2))
            / average(lambda x: 1 / (x**2 + c2)))


for r in (0.0, 0.2, 3.0, 20.0):
    assert abs(impurity_ratio(r) - impurity_ratio_direct(r)) < 1e-7
assert abs(impurity_ratio_direct(1000.0) - 1) < 2e-3

# --- Collision equation with in-scattering, symmetrized by 1/(2 cosh(x/2))
h_x = 0.1
xs = np.arange(-300, 301) * h_x
half = (xs[:, None] - xs[None, :]) / 2
safe = np.where(half == 0, 1.0, half)
kernel = np.where(half == 0, 1.0, safe / np.sinh(safe))
sech = 1 / (2 * np.cosh(xs / 2))
rate = (xs**2 + pi**2) / 2
middle = np.abs(xs) < 8
assert np.allclose((kernel @ sech * h_x / sech)[middle], rate[middle],
                   rtol=1e-6)
assert np.allclose((kernel @ (xs * sech) * h_x / sech)[middle],
                   (xs * rate / 3)[middle], rtol=1e-6, atol=1e-6)


def response(lam, source):
    matrix = np.diag(rate) - lam * h_x * kernel
    return h_x * np.sum(source * sech * np.linalg.solve(matrix, source * sech))


one = np.ones_like(xs)
charge0, heat0 = response(0.0, one), response(0.0, xs)
assert abs(heat0 / charge0 - (12 - pi**2)) < 1e-7
assert abs(response(0.999, one) * 0.001 * 2 * pi**2 / 3 - 1) < 0.01
vertex_rows = []
for p in (0.25, 0.5):
    charge, heat = response(p, one), response(p, xs)
    vertex_rows.append((p, charge / charge0, heat / heat0,
                        3 / pi**2 * heat / charge))
assert ratio_fl > vertex_rows[0][3] > vertex_rows[1][3]

# --- Worked example: rough values for a clean ruthenate metal
T = 10.0                 # K
density = 1e28           # 1/m^3
a_eV = 60.0              # 1/eV
Z = 0.2
rho_imp = 1e-9           # ohm m
kT = kB * T
a = a_eV / e
fermi = hbar**2 * (3 * pi**2 * density)**(2/3) / (2 * me)
drude = density * e**2 / me
sigma = drude * hbar / (24 * a * kT**2)
kappa = L_fl * sigma * T


def full_kubo(weight):
    """Conductivity, Lorenz number and thermopower from the double integral
    over band energy and E, with the band's own transport function."""
    step = 0.05
    x = -30 + step * (np.arange(1200) + 0.5)
    theta = -pi/2 + pi * (np.arange(2000) + 0.5) / 2000
    gamma = a * kT**2 * (x**2 + pi**2)
    band = (fermi + x * kT / weight)[:, None] + gamma[:, None] * np.tan(theta)
    transport = density / me * (np.maximum(band, 0) / fermi)**1.5
    inner = (transport * np.cos(theta)**2).sum(axis=1) * pi / 2000
    inner /= pi**2 * gamma
    k0, k1, k2 = [pi * hbar * step * np.sum(thermal(x) * (x*kT)**n * inner)
                  for n in range(3)]
    return (e**2 * k0, (k2/k0 - (k1/k0)**2) / (e*T)**2, -k1 / (e * T * k0))


sigma_z, L_z, S_z = full_kubo(Z)
sigma_1, L_1, S_1 = full_kubo(1.0)
for s_num, l_num in ((sigma_z, L_z), (sigma_1, L_1)):
    assert abs(s_num / sigma - 1) < 3e-4
    assert abs(l_num / L_fl - 1) < 3e-4

gamma_imp = hbar * drude * rho_imp / 2


def r_of(temp):
    return gamma_imp / (a * (pi * kB * temp)**2)


r10 = r_of(T)
sigma_dirty = drude * hbar / (2 * a * kT**2) * impurity_integral(r10)
kappa_dirty = impurity_ratio(r10) * L0 * sigma_dirty * T

cutoff = 1 / (Z * a)     # energy at which Z*Gamma reaches E
xc = cutoff / kT
bend_0 = average(lambda x: (1 + (x/xc)**2) / (x**2 + pi**2))
bend_2 = average(lambda x: x**2 * (1 + (x/xc)**2) / (x**2 + pi**2))
ratio_bend = 3 / pi**2 * bend_2 / bend_0

debye_T, sound, path, atoms = 400.0, 4000.0, 1e-7, 7e28
debye_int = quad(lambda y: y**4 * np.exp(-y) / np.expm1(-y)**2,
                 1e-9, debye_T / T)[0]
heat_cap = 9 * atoms * kB * (T / debye_T)**3 * debye_int
kappa_ph = heat_cap * sound * path / 3
ratio_all = (kappa_dirty + kappa_ph) / (sigma_dirty * T) / L0

print(f"energy-current mismatch, on-site U: {mismatch_local:.1e} (relative)")
print(f"energy-current mismatch, intersite V: {mismatch_intersite:.3f}")
print(f"Kubo time test, charge error: {kubo_errors[0]:.1e} (relative)")
print(f"Kubo time test, energy error: {kubo_errors[1]:.1e} (relative)")
print(f"I0 by quadrature: {I0:.8f}   1/12: {1/12:.8f}")
print(f"I2 by quadrature: {I2:.8f}")
print(f"I2/I0: {I2/I0:.6f}   12 - pi^2: {12-pi**2:.6f}")
print(f"L0: {L0:.4e} V^2/K^2")
print(f"Fermi-liquid L: {L_fl:.4e} V^2/K^2")
print(f"L/L0: {ratio_fl:.4f}")
print(f"temperature: {T:.0f} K   kT: {kT/e*1e3:.4f} meV")
print(f"carrier density: {density:.1e} 1/m^3   band mass: {me/me:.0f} m_e")
print(f"rate coefficient a: {a_eV:.0f} 1/eV   Z: {Z:.1f}")
print(f"band Fermi energy: {fermi/e:.3f} eV")
print(f"Gamma at E=0: {a*(pi*kT)**2/e*1e3:.4f} meV")
print(f"Z*Gamma at E=0: {Z*a*(pi*kT)**2/e*1e3:.4f} meV")
print(f"mean transport time: {sigma/drude*1e12:.4f} ps")
print(f"resistivity: {1e8/sigma:.4f} uOhm cm")
print(f"T^2 coefficient: {1e11/sigma/T**2:.3f} nOhm cm/K^2")
print(f"electronic kappa: {kappa:.2f} W/(m K)")
print(f"kappa if L were L0: {L0*sigma*T:.2f} W/(m K)")
print(f"full Kubo L/L0, Z={Z:.1f}: {L_z/L0:.6f}   formula: {ratio_fl:.6f}")
print(f"full Kubo L/L0, Z=1: {L_1/L0:.6f}")
print(f"full Kubo sigma/formula, Z={Z:.1f}: {sigma_z/sigma:.6f}")
print(f"full Kubo sigma/formula, Z=1: {sigma_1/sigma:.6f}")
print(f"thermopower, Z={Z:.1f}: {S_z*1e6:.4f} uV/K   Z=1: {S_1*1e6:.4f} uV/K")
print(f"residual resistivity: {rho_imp*1e8:.2f} uOhm cm")
print(f"impurity Gamma: {gamma_imp/e*1e3:.4f} meV   r at 10 K: {r10:.4f}")
for temp in (2.0, 5.0, 10.0, 20.0):
    print(f"L/L0 with impurities at {temp:.0f} K: "
          f"{impurity_ratio(r_of(temp)):.4f}")
print(f"resistivity with impurities, 10 K: {1e8/sigma_dirty:.4f} uOhm cm")
print(f"electronic kappa with impurities: {kappa_dirty:.2f} W/(m K)")
print(f"energy where Z*Gamma = E: {cutoff/e*1e3:.1f} meV")
print(f"L/L0 with rate bending at that energy: {ratio_bend:.4f}")
print(f"Debye temperature: {debye_T:.0f} K   sound: {sound:.0f} m/s")
print(f"atom density: {atoms:.1e} 1/m^3   phonon path: {path*1e6:.1f} um")
print(f"lattice heat capacity: {heat_cap:.0f} J/(m^3 K)")
print(f"phonon kappa: {kappa_ph:.3f} W/(m K)")
print(f"apparent L/L0, impurities and phonons: {ratio_all:.4f}")
for p, gain_c, gain_h, ratio in vertex_rows:
    print(f"momentum kept p={p:.2f}: sigma x{gain_c:.4f}, "
          f"kappa x{gain_h:.4f}, L/L0 {ratio:.4f}")
print("finished without a failed check")
```

Running it gives:

```
energy-current mismatch, on-site U: 2.2e-16 (relative)
energy-current mismatch, intersite V: 0.288
Kubo time test, charge error: 3.1e-09 (relative)
Kubo time test, energy error: 1.1e-08 (relative)
I0 by quadrature: 0.08333333   1/12: 0.08333333
I2 by quadrature: 0.17753297
I2/I0: 2.130396   12 - pi^2: 2.130396
L0: 2.4430e-08 V^2/K^2
Fermi-liquid L: 1.5820e-08 V^2/K^2
L/L0: 0.6476
temperature: 10 K   kT: 0.8617 meV
carrier density: 1.0e+28 1/m^3   band mass: 1 m_e
rate coefficient a: 60 1/eV   Z: 0.2
band Fermi energy: 1.693 eV
Gamma at E=0: 0.4397 meV
Z*Gamma at E=0: 0.0879 meV
mean transport time: 0.6155 ps
resistivity: 0.5765 uOhm cm
T^2 coefficient: 5.765 nOhm cm/K^2
electronic kappa: 27.44 W/(m K)
kappa if L were L0: 42.38 W/(m K)
full Kubo L/L0, Z=0.2: 0.647553   formula: 0.647563
full Kubo L/L0, Z=1: 0.647562
full Kubo sigma/formula, Z=0.2: 1.000005
full Kubo sigma/formula, Z=1: 1.000000
thermopower, Z=0.2: -0.7010 uV/K   Z=1: -0.1402 uV/K
residual resistivity: 0.10 uOhm cm
impurity Gamma: 0.0927 meV   r at 10 K: 0.2109
L/L0 with impurities at 2 K: 0.8812
L/L0 with impurities at 5 K: 0.7393
L/L0 with impurities at 10 K: 0.6772
L/L0 with impurities at 20 K: 0.6556
resistivity with impurities, 10 K: 0.6812 uOhm cm
electronic kappa with impurities: 24.29 W/(m K)
energy where Z*Gamma = E: 83.3 meV
L/L0 with rate bending at that energy: 0.6480
Debye temperature: 400 K   sound: 4000 m/s
atom density: 7.0e+28 1/m^3   phonon path: 0.1 um
lattice heat capacity: 3530 J/(m^3 K)
phonon kappa: 0.471 W/(m K)
apparent L/L0, impurities and phonons: 0.6903
momentum kept p=0.25: sigma x1.3069, kappa x1.0751, L/L0 0.5327
momentum kept p=0.50: sigma x1.9179, kappa x1.1646, L/L0 0.3932
finished without a failed check
```
